# Small gaps in damped SCF and projected gradient descent: a numerical check

```python
"""
Result under test: near a minimizer P* of E(P) over rank-N projectors,
  projected gradient descent has Jacobian 1 - beta (Omega + K),
  damped self-consistent (SCF) iteration has 1 - beta (1 + Omega^-1 K).
Omega X = -[P*,[H*,X]] (eigenvalues: virtual minus occupied level),
K = second derivative of E projected on the tangent space, H = grad E.
A small gap g harms SCF if K acts repulsively on the closing transition,
harms gradient descent if K vanishes there, and with attraction both
methods degrade at the stability limit.
Model: E = tr(H0 P) + rho.v.rho/2 + (c/3) sum rho^3, rho = diag P.
Energies in hartree.
"""
import numpy as np
from scipy.optimize import brentq


def top_projector(M, n):
    vec = np.linalg.eigh(M)[1][:, -n:]
    return vec @ vec.T


def aufbau(H, n):
    vec = np.linalg.eigh(H)[1][:, :n]
    return vec @ vec.T


class Model:
    """Mean-field model whose stationary orbitals and levels are prescribed."""

    def __init__(self, orbitals, levels, n, v, c=0.0):
        self.C, self.n, self.v, self.c = orbitals, n, v, c
        self.levels = np.array(levels, float)
        self.P = orbitals[:, :n] @ orbitals[:, :n].T
        self.H = orbitals @ np.diag(self.levels) @ orbitals.T
        rho = np.diag(self.P)
        self.H0 = self.H - np.diag(v @ rho + c * rho**2)

    def energy(self, P):
        rho = np.diag(P)
        return (np.sum(self.H0 * P) + 0.5 * rho @ self.v @ rho
                + self.c / 3 * np.sum(rho**3))

    def hamiltonian(self, P):
        rho = np.diag(P)
        return self.H0 + np.diag(self.v @ rho + self.c * rho**2)

    def gradient_step(self, P, beta):
        H = self.hamiltonian(P)
        G = P @ H + H @ P - 2 * P @ H @ P
        return top_projector(P - beta * G, self.n)

    def mixing_step(self, P, beta):
        return (1 - beta) * P + beta * aufbau(self.hamiltonian(P), self.n)

    def scf_step(self, P, beta):
        return top_projector(self.mixing_step(P, beta), self.n)

    def tangent_basis(self):
        C, n = self.C, self.n
        return [(np.outer(C[:, a], C[:, i]) + np.outer(C[:, i], C[:, a]))
                / np.sqrt(2) for i in range(n) for a in range(n, len(C))]

    def normal_basis(self):
        C, n, out = self.C, self.n, []
        for block in (range(n), range(n, len(C))):
            for p in block:
                for q in block:
                    if q <= p:
                        S = np.outer(C[:, p], C[:, q])
                        S = S + S.T
                        out.append(S / np.linalg.norm(S))
        return out

    def operators(self):
        B, P, H = self.tangent_basis(), self.P, self.H
        kernel = self.v + 2 * self.c * np.diag(np.diag(P))
        omega_images, k_images = [], []
        for X in B:
            Y = H @ X - X @ H
            omega_images.append(-(P @ Y - Y @ P))
            k_images.append(np.diag(kernel @ np.diag(X)))
        return components(omega_images, B), components(k_images, B)


def components(images, basis):
    return np.array([[np.sum(b * y) for y in images] for b in basis])


def eigen(model, method):
    """Eigenvalues and right eigenvectors of Omega+K or 1+Omega^-1 K."""
    Om, K = model.operators()
    d = np.ones(len(Om)) if method == "grad" else np.diag(Om)**-0.5
    lam, Y = np.linalg.eigh(d[:, None] * (Om + K) * d[None, :])
    return lam, d[:, None] * Y


# ---- Finite-difference tests on a random model with nonquadratic energy ----
rng = np.random.default_rng(4)
size, n_test, beta, t = 7, 3, 0.3, 1e-4
C_random = np.linalg.qr(rng.normal(size=(size, size)))[0]
sites = np.arange(size)
v_test = 1 / (1 + np.abs(sites[:, None] - sites[None, :]))
test = Model(C_random, [-1.1, -0.6, 0.0, 0.5, 0.9, 1.4, 2.0],
             n_test, v_test, c=0.4)
Om, K = test.operators()
B, NB = test.tangent_basis(), test.normal_basis()
one = np.eye(len(B))
differences = [test.levels[a] - test.levels[i]
               for i in range(n_test) for a in range(n_test, size)]
assert np.allclose(Om, np.diag(differences), atol=1e-12)

hessian_error = 0.0
for _ in range(4):
    x = rng.normal(size=len(B))
    x /= np.linalg.norm(x)
    X, h = sum(c * b for c, b in zip(x, B)), 1e-3
    Ep, Em = [test.energy(top_projector(test.P + s * h * X, n_test))
              for s in (1, -1)]
    second = (Ep + Em - 2 * test.energy(test.P)) / h**2
    assert abs(Ep - Em) / (2 * h) < 1e-5
    hessian_error = max(hessian_error, abs(second - x @ (Om + K) @ x))
assert hessian_error < 1e-4


def jacobian_images(step, directions, on_manifold):
    images = []
    for Z in directions:
        ends = [test.P + s * t * Z for s in (1, -1)]
        if on_manifold:
            ends = [top_projector(M, n_test) for M in ends]
        images.append((step(ends[0], beta) - step(ends[1], beta)) / (2 * t))
    return images


J_grad = components(jacobian_images(test.gradient_step, B, True), B)
J_scf = components(jacobian_images(test.scf_step, B, True), B)
grad_error = np.abs(J_grad - (one - beta * (Om + K))).max()
scf_formula = one - beta * (one + np.linalg.solve(Om, K))
scf_error = np.abs(J_scf - scf_formula).max()
assert grad_error < 1e-5 and scf_error < 1e-5

# Linear mixing without return to the manifold: block triangular Jacobian.
from_tangent = jacobian_images(test.mixing_step, B, False)
from_normal = jacobian_images(test.mixing_step, NB, False)
assert np.allclose(components(from_tangent, B), scf_formula, atol=1e-5)
assert np.allclose(components(from_tangent, NB), 0, atol=1e-5)
assert np.allclose(components(from_normal, NB),
                   (1 - beta) * np.eye(len(NB)), atol=1e-5)

raw = np.linalg.eigvals(one + np.linalg.solve(Om, K))
assert np.abs(raw.imag).max() < 1e-8
assert np.allclose(np.sort(raw.real), eigen(test, "scf")[0], atol=1e-7)

print("Random nonquadratic model, largest deviations:")
print(f" energy Hessian {hessian_error:.1e} hartree")
print(f" gradient Jacobian {grad_error:.1e}, SCF Jacobian {scf_error:.1e}")

# ---- Two three-site fragments, three occupied orbitals ----
# Hartree-type energy: self-interaction included, no exchange.
k3 = np.arange(1, 4)
modes = np.sqrt(0.5) * np.sin(np.pi * np.outer(k3, k3) / 4)
left = np.vstack([modes, np.zeros((3, 3))])
right = np.vstack([np.zeros((3, 3)), modes])
# occupied: L1, R1, L2 (HOMO); virtual: L3, R2, R3
orbitals = np.column_stack([left[:, 0], right[:, 0], left[:, 1],
                            left[:, 2], right[:, 1], right[:, 2]])
s6 = np.arange(6)
shape = 1 / (1 + np.abs(s6[:, None] - s6[None, :]))
occupied, middle, top = [-1.2, -1.0, 0.0], 1.2, 1.5
U_rep, U_att = 1.0, -0.3


def fragment_model(case, gap, highest=top):
    virtual = ([middle, gap, highest] if case == "other"
               else [gap, middle, highest])
    U = U_att if case == "attractive" else U_rep
    return Model(orbitals, occupied + virtual, 3, U * shape)


print("Fragment model, levels in hartree:")
print(" occupied L1, R1, L2:", occupied)
print(f" virtual: g, {middle}, {top}; U = {U_rep} or {U_att} hartree")
gap_lists = {"same": [1.0, 0.1, 0.01, 0.001],
             "other": [1.0, 0.1, 0.01, 0.001],
             "attractive": [1.0, 0.2, 0.11, 0.101]}
cond = {}
for case, gaps in gap_lists.items():
    for g in gaps:
        model = fragment_model(case, g)
        Om, K = model.operators()
        w = np.diag(Om)
        u = int(np.argmin(w))
        assert abs(w[u] - g) < 1e-12
        g2 = np.sort(w)[1]
        k_eigs = np.linalg.eigvalsh(K)
        K_norm, k_minus = np.abs(k_eigs).max(), max(0.0, -k_eigs[0])
        k = K[u, u]
        lg, ls = eigen(model, "grad")[0], eigen(model, "scf")[0]
        m, tiny = lg[0], 1e-9
        assert m > 0
        assert 1 + k / g <= ls[-1] + tiny
        assert ls[-1] <= 1 + K_norm / g + tiny
        assert ls[0] >= m / (m + k_minus) - tiny
        assert m <= g + k + tiny and ls[0] <= 1 + k / g + tiny
        if case == "same":
            assert k_eigs[0] > -1e-12
            floor = k * g2 / (g2 + K_norm + k)
            assert m >= floor
        if case == "other":
            assert np.abs(K[:, u]).max() < 1e-12
            assert abs(m - g) < 1e-10
            assert np.min(np.abs(ls - 1)) < 1e-10
            assert ls[-1] <= 1 + K_norm / g2 + tiny
        cond[case, g] = (lg[-1] / lg[0], ls[-1] / ls[0])
        if g == gaps[0]:
            print(f"Case {case}: k = {k:.5f}, |K| = {K_norm:.5f} hartree")
        print(f" g={g:<5} grad: {lg[0]:.5f} to {lg[-1]:.5f} hartree,"
              f" cond {cond[case, g][0]:.2f}")
        print(f"         SCF: {ls[0]:.5f} to {ls[-1]:.5f},"
              f" cond {cond[case, g][1]:.3f}")
    if case == "same":
        print(f" gap-independent floor at g={g}: {floor:.5f} hartree")

# Opposite trends in the two repulsive cases.
assert 8 < cond["same", 0.001][1] / cond["same", 0.01][1] < 11
assert cond["same", 0.001][0] / cond["same", 0.01][0] < 1.1
assert 9 < cond["other", 0.001][0] / cond["other", 0.01][0] < 11
assert cond["other", 0.001][1] / cond["other", 0.01][1] < 1.1
# Common trend with attraction.
for j in (0, 1):
    series = [cond["attractive", g][j] for g in gap_lists["attractive"]]
    assert np.all(np.diff(series) > 0) and series[-1] > 20 * series[0]
limit = brentq(lambda g: eigen(fragment_model("attractive", g), "grad")[0][0],
               0.05, 0.5, xtol=1e-12)
at_limit = eigen(fragment_model("attractive", limit), "scf")[0][0]
assert abs(at_limit) < 1e-8
print(f"Attractive stability limit: g = {limit:.6f} hartree")

# A high virtual level harms gradient descent only.
high = 15.0
tall = fragment_model("same", 0.1, high)
tall_cond = [eigen(tall, name)[0] for name in ("grad", "scf")]
tall_cond = [lam[-1] / lam[0] for lam in tall_cond]
assert tall_cond[0] > 3 * cond["same", 0.1][0]
assert abs(tall_cond[1] / cond["same", 0.1][1] - 1) < 0.05
print(f"Case same, g=0.1, top level raised to {high} hartree:")
print(f" cond grad {tall_cond[0]:.2f}, SCF {tall_cond[1]:.3f}")

# ---- Nonlinear runs with the best fixed step, started in slowest modes ----
start, reduction = 1e-4, 1e-6
print(f"Nonlinear runs: start error {start:.0e}, relative target {reduction:.0e}")
for case in ("same", "other"):
    for g in (0.1, 0.01):
        model = fragment_model(case, g)
        basis = model.tangent_basis()
        for method in ("grad", "scf"):
            lam, vectors = eigen(model, method)
            step_size = 2 / (lam[0] + lam[-1])
            predicted = (lam[-1] - lam[0]) / (lam[-1] + lam[0])
            x = sum(vectors[:, j] / np.linalg.norm(vectors[:, j])
                    for j in (0, -1))
            x *= start / np.linalg.norm(x)
            X = sum(c * b for c, b in zip(x, basis))
            P = top_projector(model.P + X, model.n)
            first = error = np.linalg.norm(P - model.P)
            step = (model.gradient_step if method == "grad"
                    else model.scf_step)
            count = 0
            while error > reduction * first and count < 20000:
                P = step(step(P, step_size), step_size)
                count += 2
                error = np.linalg.norm(P - model.P)
            measured = (error / first)**(1 / count)
            assert error <= reduction * first
            # finite start amplitude and rounding leave a small deviation
            assert abs(measured / predicted - 1) < 1e-2
            unit = "/hartree" if method == "grad" else ""
            print(f" {case} g={g} {method}: beta {step_size:.4f}{unit},"
                  f" rate {predicted:.5f}, run {measured:.5f},"
                  f" {count} steps")

print("all tests passed")
```

It prints:

```
Random nonquadratic model, largest deviations:
 energy Hessian 2.0e-06 hartree
 gradient Jacobian 1.2e-08, SCF Jacobian 5.2e-09
Fragment model, levels in hartree:
 occupied L1, R1, L2: [-1.2, -1.0, 0.0]
 virtual: g, 1.2, 1.5; U = 1.0 or -0.3 hartree
Case same: k = 0.33333, |K| = 0.37840 hartree
 g=1.0   grad: 1.20000 to 2.83348 hartree, cond 2.36
         SCF: 1.00000 to 1.33784, cond 1.338
 g=0.1   grad: 0.43245 to 2.83341 hartree, cond 6.55
         SCF: 1.00000 to 4.33598, cond 4.336
 g=0.01  grad: 0.34249 to 2.83340 hartree, cond 8.27
         SCF: 1.00000 to 34.33588, cond 34.336
 g=0.001 grad: 0.33349 to 2.83340 hartree, cond 8.50
         SCF: 1.00000 to 334.33587, cond 334.336
 gap-independent floor at g=0.001: 0.19482 hartree
Case other: k = 0.00000, |K| = 0.37840 hartree
 g=1.0   grad: 1.00000 to 2.83361 hartree, cond 2.83
         SCF: 1.00000 to 1.28425, cond 1.284
 g=0.1   grad: 0.10000 to 2.83361 hartree, cond 28.34
         SCF: 1.00000 to 1.32907, cond 1.329
 g=0.01  grad: 0.01000 to 2.83361 hartree, cond 283.36
         SCF: 1.00000 to 1.35016, cond 1.350
 g=0.001 grad: 0.00100 to 2.83361 hartree, cond 2833.61
         SCF: 1.00000 to 1.35263, cond 1.353
Case attractive: k = -0.10000, |K| = 0.11352 hartree
 g=1.0   grad: 0.89986 to 2.70000 hartree, cond 3.00
         SCF: 0.89865 to 1.00000, cond 1.113
 g=0.2   grad: 0.09992 to 2.70000 hartree, cond 27.02
         SCF: 0.49917 to 1.00000, cond 2.003
 g=0.11  grad: 0.00992 to 2.70000 hartree, cond 272.18
         SCF: 0.09011 to 1.00000, cond 11.098
 g=0.101 grad: 0.00092 to 2.70000 hartree, cond 2933.66
         SCF: 0.00911 to 1.00000, cond 109.828
Attractive stability limit: g = 0.100080 hartree
Case same, g=0.1, top level raised to 15.0 hartree:
 cond grad 37.77, SCF 4.336
Nonlinear runs: start error 1e-04, relative target 1e-06
 same g=0.1 grad: beta 0.6124/hartree, rate 0.73517, run 0.73517, 46 steps
 same g=0.1 scf: beta 0.3748, rate 0.62519, run 0.62519, 30 steps
 same g=0.01 grad: beta 0.6297/hartree, rate 0.78432, run 0.78432, 58 steps
 same g=0.01 scf: beta 0.0566, rate 0.94340, run 0.94340, 238 steps
 other g=0.1 grad: beta 0.6818/hartree, rate 0.93182, run 0.93182, 196 steps
 other g=0.1 scf: beta 0.8587, rate 0.14129, run 0.14129, 8 steps
 other g=0.01 grad: beta 0.7033/hartree, rate 0.99297, run 0.99297, 1958 steps
 other g=0.01 scf: beta 0.8510, rate 0.14899, run 0.14899, 8 steps
all tests passed
```
